# Flat-band voltage, oxide charge and the effective work function: test program

```python
"""Flat-band voltage of a metal / high-k / oxide / semiconductor stack.

Result under test, in atomic units with voltages treated as energies:
    V_FB = (Phi_eff - Phi_s) - 4 pi Q_f t_eq / k_ox
    t_eq = k_ox (t_ox/k_ox + t_hk/k_hk),   Phi_eff = Phi_m + dipole step
Q_f: charge per area at the semiconductor interface; Phi_m: vacuum work
function of the metal; Phi_s: semiconductor work function; k: permittivity.
The dipole is a pair of charge sheets -s, +s (gate side) a distance d apart.
V_FB is found independently of this formula: the nonlinear Poisson equation
is solved for a given gate voltage, and the voltage is varied until the
semiconductor surface potential vanishes.
All parameters are round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
FOUR_PI = 4 * np.pi
CM2_PER_A2 = (const.centi / const.angstrom) ** 2  # 1/A^2 to 1/cm^2

# Model parameters in eV and angstrom
temperature = 300.0
affinity_ev, gap_ev = 4.0, 1.1
band_density_a, acceptor_a = 2.5e-5, 1.0e-7
k_si, k_ox, k_hk = 12.0, 4.0, 20.0
metal_ev = 4.6
fixed_a, interlayer_a, bulk_a = 2.0e-4, -3.0e-4, 5.0e-6
dipole_sheet_a, dipole_width_a = 3.0e-3, 2.0

# The same quantities in atomic units
kt_ev = const.k * temperature / const.e
kt = kt_ev / HARTREE
affinity, gap = affinity_ev / HARTREE, gap_ev / HARTREE
band_density = band_density_a * BOHR**3
acceptors = acceptor_a * BOHR**3
dipole_width = dipole_width_a / BOHR


def carriers(fermi_above_valence):
    holes = band_density * np.exp(-fermi_above_valence / kt)
    electrons = band_density * np.exp((fermi_above_valence - gap) / kt)
    return holes, electrons


def neutrality(fermi_above_valence):
    holes, electrons = carriers(fermi_above_valence)
    return (holes - electrons) / acceptors - 1


fermi = brentq(neutrality, 0, gap, xtol=1e-16)
holes0, electrons0 = carriers(fermi)
phi_s = affinity + gap - fermi
n_i = band_density * np.exp(-gap / (2 * kt))
phi_s_formula = affinity + gap / 2 + kt * np.arcsinh(acceptors / (2 * n_i))
assert abs(phi_s - phi_s_formula) * HARTREE < 1e-9


def make_stack(oxide_a, highk_a, metal=metal_ev, fixed=fixed_a,
               dipole=dipole_sheet_a, interlayer=0.0, bulk=0.0):
    """Take eV and angstrom values, return a stack in atomic units."""
    return dict(oxide=oxide_a / BOHR, highk=highk_a / BOHR,
                metal=metal / HARTREE, fixed=fixed * BOHR**2,
                dipole=dipole * BOHR**2, interlayer=interlayer * BOHR**2,
                bulk=bulk * BOHR**3)


def node_volumes(cells, mask):
    half = 0.5 * cells * mask
    volumes = np.zeros(len(cells) + 1)
    volumes[:-1] += half
    volumes[1:] += half
    return volumes


def surface_potential(gate_voltage, stack):
    """Solve the Poisson equation; return the potential at the interface."""
    n_si, n_hk = 150, 20
    depth = 3000.0 / BOHR
    x_si = -depth * np.linspace(1, 0, n_si + 1) ** 2
    x_ox = np.array([stack["oxide"] - dipole_width, stack["oxide"]])
    x_hk = stack["oxide"] + np.linspace(0, stack["highk"], n_hk + 1)[1:]
    cells = np.diff(np.concatenate([x_si, x_ox, x_hk]))
    region = np.repeat([0, 1, 2], [n_si, 2, n_hk])
    coupling = np.array([k_si, k_ox, k_hk])[region] / cells
    volume_si = node_volumes(cells, region == 0)[1:-1]
    charge = stack["bulk"] * node_volumes(cells, region == 2)
    charge[n_si] += stack["fixed"]
    charge[n_si + 1] -= stack["dipole"]
    charge[n_si + 2] += stack["dipole"] + stack["interlayer"]
    phi = np.zeros(len(cells) + 1)
    phi[-1] = gate_voltage - stack["metal"] + phi_s
    left, right = coupling[:-1], coupling[1:]
    for _ in range(300):
        inner = phi[1:-1]
        holes = holes0 * np.exp(-inner / kt)
        electrons = electrons0 * np.exp(inner / kt)
        mobile = volume_si * (holes - electrons - acceptors)
        residual = (right * (phi[2:] - inner) - left * (inner - phi[:-2])
                    + FOUR_PI * (charge[1:-1] + mobile))
        band = np.zeros((3, len(inner)))
        band[0, 1:] = right[:-1]
        band[2, :-1] = right[:-1]
        band[1] = (-left - right
                   - FOUR_PI * volume_si * (holes + electrons) / kt)
        step = solve_banded((1, 1), band, -residual)
        largest_si = np.max(np.abs(step[:n_si]))
        scale = min(1.0, 0.2 / HARTREE / max(largest_si, 1e-30))
        phi[1:-1] += scale * step
        if np.max(np.abs(step)) < 1e-11:
            return phi[n_si]
    raise RuntimeError("Poisson iteration did not converge")


def flat_band(stack):
    """Gate voltage in eV at which the bands are flat."""
    limit = 1.0 / HARTREE
    root = brentq(surface_potential, -limit, limit, args=(stack,), xtol=1e-12)
    return root * HARTREE


def equivalent_thickness(oxide_a, highk_a):
    return oxide_a + highk_a * k_ox / k_hk


def run_series(samples, **changes):
    thickness = np.array([equivalent_thickness(*s) for s in samples])
    voltage = np.array([flat_band(make_stack(*s, **changes))
                        for s in samples])
    return thickness, voltage


def line(thickness, voltage):
    slope, intercept = np.polyfit(thickness, voltage, 1)
    return slope, intercept


# Derived quantities in eV and angstrom
coulomb = HARTREE * BOHR
phi_s_ev = phi_s * HARTREE
dipole_ev = FOUR_PI * coulomb * dipole_sheet_a * dipole_width_a / k_ox
phi_eff_ev = metal_ev + dipole_ev
slope_formula = -FOUR_PI * coulomb * fixed_a / k_ox
intercept_formula = phi_eff_ev - phi_s_ev
tol = 1e-7  # eV; root-search and iteration errors are smaller

oxide_series = [(t, 20.0) for t in (10.0, 20.0, 30.0, 40.0)]
highk_series = [(10.0, t) for t in (20.0, 40.0, 60.0, 80.0)]

# Interface charge only: both series must lie on one and the same line
t_a, v_a = run_series(oxide_series)
t_b, v_b = run_series(highk_series)
slope_a, intercept_a = line(t_a, v_a)
slope_b, intercept_b = line(t_b, v_b)
for t, v in ((t_a, v_a), (t_b, v_b)):
    assert np.max(np.abs(v - intercept_formula - slope_formula * t)) < tol
for slope, intercept in ((slope_a, intercept_a), (slope_b, intercept_b)):
    assert abs(slope - slope_formula) < tol
    assert abs(intercept - intercept_formula) < tol
fixed_fit = -slope_a * k_ox / (FOUR_PI * coulomb)
phi_eff_fit = intercept_a + phi_s_ev

# Removing the dipole must move the intercept by the dipole step
t_0, v_0 = run_series(oxide_series, dipole=0.0)
slope_0, intercept_0 = line(t_0, v_0)
assert abs(intercept_a - intercept_0 - dipole_ev) < tol
assert abs(slope_a - slope_0) < tol

# A dipole-free gate of work function Phi_eff must act alike at any bias
biases = (-0.8, -0.3, 0.2, 0.7)
real_gate = make_stack(20.0, 20.0)
plain_gate = make_stack(20.0, 20.0, metal=phi_eff_fit, dipole=0.0)
psi_real = np.array([surface_potential(v / HARTREE, real_gate)
                     for v in biases]) * HARTREE
psi_plain = np.array([surface_potential(v / HARTREE, plain_gate)
                      for v in biases]) * HARTREE
assert np.max(np.abs(psi_real - psi_plain)) < tol
assert np.ptp(psi_real) > 0.1

# Extra sheet at the oxide/high-k interface: straight but misleading lines
t_ai, v_ai = run_series(oxide_series, interlayer=interlayer_a)
t_bi, v_bi = run_series(highk_series, interlayer=interlayer_a)
slope_ai, intercept_ai = line(t_ai, v_ai)
slope_bi, intercept_bi = line(t_bi, v_bi)
shift_a = -FOUR_PI * coulomb * interlayer_a * 20.0 / k_hk
shift_b = FOUR_PI * coulomb * interlayer_a * 10.0 / k_ox
slope_sum = -FOUR_PI * coulomb * (fixed_a + interlayer_a) / k_ox
assert abs(slope_ai - slope_formula) < tol
assert abs(slope_bi - slope_sum) < tol
assert abs(intercept_ai - intercept_formula - shift_a) < tol
assert abs(intercept_bi - intercept_formula - shift_b) < tol
interlayer_fit = (slope_ai - slope_bi) * k_ox / (FOUR_PI * coulomb)
corrected = (intercept_ai + phi_s_ev
             + FOUR_PI * coulomb * interlayer_fit * 20.0 / k_hk)
assert abs(corrected - phi_eff_ev) < 2 * tol

# Uniform charge in the high-k film: the line bends
t_r, v_r = run_series(highk_series, bulk=bulk_a)
highk_thickness = np.array([s[1] for s in highk_series])
bulk_shift = -FOUR_PI * coulomb * bulk_a * highk_thickness**2 / (2 * k_hk)
assert np.max(np.abs(v_r - v_b - bulk_shift)) < tol
slope_r, intercept_r = line(t_r, v_r)
misfit_r = np.max(np.abs(v_r - intercept_r - slope_r * t_r))
assert misfit_r > 1e-3

print(f"Temperature: {temperature:.0f} K; kT: {kt_ev:.5f} eV")
print(f"Coulomb constant (hartree x bohr): {coulomb:.5f} eV A")
print(f"Affinity: {affinity_ev:.2f} eV; gap: {gap_ev:.2f} eV")
print(f"Band density, each band: {band_density_a:.2e} A^-3")
print(f"Acceptor density: {acceptor_a:.2e} A^-3")
print(f"Intrinsic density: {n_i / BOHR**3:.3e} A^-3")
print(f"Permittivities Si, oxide, high-k: {k_si:g}, {k_ox:g}, {k_hk:g}")
print(f"Semiconductor work function: {phi_s_ev:.4f} eV")
print(f"Metal vacuum work function: {metal_ev:.4f} eV")
print(f"Dipole sheet charge: {dipole_sheet_a:.2e} e/A^2")
print(f"Dipole sheet separation: {dipole_width_a:.1f} A")
print(f"Dipole step: {dipole_ev:.4f} eV")
print(f"Interface charge put in: {fixed_a:.3e} e/A^2")
print("Oxide series, high-k film 20 A:")
for s, t, v in zip(oxide_series, t_a, v_a):
    print(f"  oxide {s[0]:.0f} A, t_eq {t:.1f} A, V_FB {v:.4f} eV")
print("High-k series, oxide 10 A:")
for s, t, v in zip(highk_series, t_b, v_b):
    print(f"  high-k {s[1]:.0f} A, t_eq {t:.1f} A, V_FB {v:.4f} eV")
print(f"Fitted slope, oxide series: {slope_a:.6f} eV/A")
print(f"Fitted slope, high-k series: {slope_b:.6f} eV/A")
print(f"Fitted intercept, oxide series: {intercept_a:.4f} eV")
print(f"Fitted intercept, high-k series: {intercept_b:.4f} eV")
print(f"Extracted interface charge: {fixed_fit:.3e} e/A^2")
print(f"  the same: {fixed_fit * CM2_PER_A2:.3e} e/cm^2")
print(f"Extracted effective work function: {phi_eff_fit:.4f} eV")
print(f"Intercept without dipole: {intercept_0:.4f} eV")
print("Surface potential, oxide 20 A, high-k 20 A:")
for v, p, q in zip(biases, psi_real, psi_plain):
    print(f"  V_G {v:.1f} eV: dipole {p:.4f}, plain gate {q:.4f} eV")
print(f"Interlayer charge added: {interlayer_a:.2e} e/A^2")
print(f"  oxide series slope: {slope_ai:.6f} eV/A")
print(f"  oxide series intercept shift: {shift_a:.4f} eV")
print(f"  oxide series naive Phi_eff: {intercept_ai + phi_s_ev:.4f} eV")
print(f"  high-k series slope: {slope_bi:.6f} eV/A")
print(f"  high-k series intercept shift: {shift_b:.4f} eV")
print(f"  high-k series naive Phi_eff: {intercept_bi + phi_s_ev:.4f} eV")
print(f"  interlayer charge from slopes: {interlayer_fit:.3e} e/A^2")
print(f"  corrected Phi_eff: {corrected:.4f} eV")
print(f"Bulk high-k charge instead: {bulk_a:.2e} e/A^3")
print(f"  V_FB shift at high-k 20 A: {bulk_shift[0]:.4f} eV")
print(f"  V_FB shift at high-k 80 A: {bulk_shift[-1]:.4f} eV")
print(f"  straight-line naive Phi_eff: {intercept_r + phi_s_ev:.4f} eV")
print(f"  largest misfit of the line: {misfit_r:.4f} eV")
print("all good")
```

Running it gives:

```
Temperature: 300 K; kT: 0.02585 eV
Coulomb constant (hartree x bohr): 14.39965 eV A
Affinity: 4.00 eV; gap: 1.10 eV
Band density, each band: 2.50e-05 A^-3
Acceptor density: 1.00e-07 A^-3
Intrinsic density: 1.440e-14 A^-3
Permittivities Si, oxide, high-k: 12, 4, 20
Semiconductor work function: 4.9573 eV
Metal vacuum work function: 4.6000 eV
Dipole sheet charge: 3.00e-03 e/A^2
Dipole sheet separation: 2.0 A
Dipole step: 0.2714 eV
Interface charge put in: 2.000e-04 e/A^2
Oxide series, high-k film 20 A:
  oxide 10 A, t_eq 14.0 A, V_FB -0.2125 eV
  oxide 20 A, t_eq 24.0 A, V_FB -0.3030 eV
  oxide 30 A, t_eq 34.0 A, V_FB -0.3934 eV
  oxide 40 A, t_eq 44.0 A, V_FB -0.4839 eV
High-k series, oxide 10 A:
  high-k 20 A, t_eq 14.0 A, V_FB -0.2125 eV
  high-k 40 A, t_eq 18.0 A, V_FB -0.2487 eV
  high-k 60 A, t_eq 22.0 A, V_FB -0.2849 eV
  high-k 80 A, t_eq 26.0 A, V_FB -0.3211 eV
Fitted slope, oxide series: -0.009048 eV/A
Fitted slope, high-k series: -0.009048 eV/A
Fitted intercept, oxide series: -0.0858 eV
Fitted intercept, high-k series: -0.0858 eV
Extracted interface charge: 2.000e-04 e/A^2
  the same: 2.000e+12 e/cm^2
Extracted effective work function: 4.8714 eV
Intercept without dipole: -0.3573 eV
Surface potential, oxide 20 A, high-k 20 A:
  V_G -0.8 eV: dipole -0.1480, plain gate -0.1480 eV
  V_G -0.3 eV: dipole 0.0019, plain gate 0.0019 eV
  V_G 0.2 eV: dipole 0.4241, plain gate 0.4241 eV
  V_G 0.7 eV: dipole 0.8724, plain gate 0.8724 eV
Interlayer charge added: -3.00e-04 e/A^2
  oxide series slope: -0.009048 eV/A
  oxide series intercept shift: 0.0543 eV
  oxide series naive Phi_eff: 4.9257 eV
  high-k series slope: 0.004524 eV/A
  high-k series intercept shift: -0.1357 eV
  high-k series naive Phi_eff: 4.7357 eV
  interlayer charge from slopes: -3.000e-04 e/A^2
  corrected Phi_eff: 4.8714 eV
Bulk high-k charge instead: 5.00e-06 e/A^3
  V_FB shift at high-k 20 A: -0.0090 eV
  V_FB shift at high-k 80 A: -0.1448 eV
  straight-line naive Phi_eff: 5.0298 eV
  largest misfit of the line: 0.0090 eV
all good
```
